# Spin degeneracy and the charge-state crossings of a dangling bond: a program that tests the result

```python
# Result under test: for a dangling bond with one orbital, the charge states
# D+ (0 electrons), D0 (1) and D- (2) have equal populations at
#   mu(+/0) = E1 - kT ln 2   and   mu(0/-) = E1 + U + kT ln 2,
# so the crossings are U + 2 kT ln 2 apart.
# E1: energy to add the first electron; E1 + U: energy to add the second;
# mu: Fermi level; T: temperature; split: energy splitting of the two spins.
# Energies are in eV, measured from the local valence band edge.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

K_B = const.k / const.e
LN2 = np.log(2.0)

# Many-electron operators of one orbital with two spins
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
c_up = np.kron(lower, np.eye(2))
c_dn = np.kron(np.diag([1.0, -1.0]), lower)
n_up, n_dn = c_up.T @ c_up, c_dn.T @ c_dn
number = n_up + n_dn
spin_x = c_up.T @ c_dn + c_dn.T @ c_up
electron_count = np.rint(np.diag(number)).astype(int)


def density_matrix(mu, T, E1, U, split=0.0):
    """Grand canonical state; the field is transverse, so H is not diagonal."""
    K = (E1 - mu) * number + U * n_up @ n_dn + 0.5 * split * spin_x
    w, v = np.linalg.eigh(K)
    p = np.exp(-(w - w.min()) / (K_B * T))
    return (v * (p / p.sum())) @ v.T


def populations(mu, T, E1, U, split=0.0):
    d = np.diag(density_matrix(mu, T, E1, U, split))
    return np.array([d[electron_count == n].sum() for n in range(3)])


def crossing(a, b, guess, T, E1, U, split=0.0):
    """Fermi level at which states with a and b electrons are equally likely."""
    def log_ratio(mu):
        p = populations(mu, T, E1, U, split)
        return np.log(p[b] / p[a])
    return brentq(log_ratio, guess - 0.12, guess + 0.12, xtol=1e-14)


def formula_populations(mu, T, E1, U):
    x = np.exp((mu - E1) / (K_B * T))
    weights = np.array([np.ones_like(x), 2 * x, x**2 * np.exp(-U / (K_B * T))])
    return weights / weights.sum(axis=0)


# Rough parameters in the regime of Si/SiO2 interface dangling bonds
E1, E2, gap = 0.30, 0.85, 1.12
U = E2 - E1
T_room, T_use = 300.0, 400.0
kT = K_B * T_room

# Test: crossings from diagonalization against the formulas
result = {}
for T in (T_room, T_use):
    low = crossing(0, 1, E1, T, E1, U)
    high = crossing(1, 2, E2, T, E1, U)
    assert abs(low - (E1 - K_B * T * LN2)) < 1e-9
    assert abs(high - (E2 + K_B * T * LN2)) < 1e-9
    result[T] = (low, high)
middle = crossing(0, 2, E1 + U / 2, T_room, E1, U)
assert abs(middle - (E1 + U / 2)) < 1e-9
for mu in (0.2, E1, 0.5, E2, 0.95):
    assert np.allclose(populations(mu, T_room, E1, U),
                       formula_populations(mu, T_room, E1, U), atol=1e-12)
at_E1 = populations(E1, T_room, E1, U)
at_E2 = populations(E2, T_room, E1, U)
assert abs(at_E1[1] / at_E1[0] - 2) < 1e-9
assert abs(at_E2[1] / at_E2[2] - 2) < 1e-9


# Test: steady state of single-electron hops, with unequal spin channels
def kinetic_populations(mu, T):
    f1, f2 = expit((mu - E1) / (K_B * T)), expit((mu - E2) / (K_B * T))
    e1, e2 = expit((E1 - mu) / (K_B * T)), expit((E2 - mu) / (K_B * T))
    rate_up, rate_dn = 1.0, 0.3
    R = np.zeros((4, 4))  # R[to, from]; order: empty, up, down, double
    R[1, 0], R[0, 1] = rate_up * f1, rate_up * e1
    R[2, 0], R[0, 2] = rate_dn * f1, rate_dn * e1
    R[3, 1], R[1, 3] = rate_dn * f2, rate_dn * e2
    R[3, 2], R[2, 3] = rate_up * f2, rate_up * e2
    R -= np.diag(R.sum(axis=0))
    R[0] = 1.0  # replace one redundant balance by normalization
    p = np.linalg.solve(R, [1.0, 0, 0, 0])
    return np.array([p[0], p[1] + p[2], p[3]])


kin_low = brentq(lambda m: np.subtract(*kinetic_populations(m, T_room)[:2]),
                 E1 - 0.12, E1 + 0.12, xtol=1e-14)
kin_high = brentq(lambda m: np.subtract(*kinetic_populations(m, T_room)[1:]),
                  E2 - 0.12, E2 + 0.12, xtol=1e-14)
assert abs(kin_low - (E1 - kT * LN2)) < 1e-8
assert abs(kin_high - (E2 + kT * LN2)) < 1e-8


# Test: slope of the lower crossing with T is minus the entropy of D0
def neutral_entropy(mu, T, split):
    one = electron_count == 1
    block = density_matrix(mu, T, E1, U, split)[np.ix_(one, one)]
    p = np.linalg.eigvalsh(block / np.trace(block))
    return -np.sum(p * np.log(p))


for split in (0.0, 0.05):
    slope = (crossing(0, 1, E1, T_room + 1, E1, U, split)
             - crossing(0, 1, E1, T_room - 1, E1, U, split)) / 2
    entropy = neutral_entropy(E1, T_room, split)
    assert abs(slope / (-K_B * entropy) - 1) < 1e-4
    if split == 0.0:
        slope_free, entropy_free = slope, entropy
assert abs(entropy_free - LN2) < 1e-10

# Test: a large spin splitting removes the shifts from the split levels
split = 0.05
sep = (crossing(1, 2, E2, T_room, E1, U, split)
       - crossing(0, 1, E1, T_room, E1, U, split))
assert abs(sep - U - 2 * kT * np.log(2 * np.cosh(split / (2 * kT)))) < 1e-9
big = 0.40
rest_low = crossing(0, 1, E1 - big / 2, T_room, E1, U, big) - (E1 - big / 2)
rest_high = crossing(1, 2, E2 + big / 2, T_room, E1, U, big) - (E2 + big / 2)
assert max(abs(rest_low), abs(rest_high)) < 1e-7

# Test: independent electrons (U = 0)
for mu in (0.25, 0.30, 0.36):
    mean_number = populations(mu, T_room, E1, 0.0) @ np.arange(3)
    assert abs(mean_number - 2 * expit((mu - E1) / kT)) < 1e-12
free_low = crossing(0, 1, E1, T_room, E1, 0.0)
free_sep = crossing(1, 2, E1, T_room, E1, 0.0) - free_low
free_f = expit((free_low - E1) / kT)
assert abs(free_sep - 2 * kT * LN2) < 1e-9 and abs(free_f - 1 / 3) < 1e-9

# Test: negative U at which D0 stops being the most populated state anywhere
U_crit = -2 * kT * LN2
assert np.allclose(populations(E1 + U_crit / 2, T_room, E1, U_crit), 1 / 3)
scan = np.linspace(E1 - 0.15, E1 + 0.15, 601)
for factor, expected in ((0.9, True), (1.1, False)):
    wins = [np.argmax(populations(m, T_room, E1, factor * U_crit)) == 1
            for m in scan]
    assert any(wins) == expected

# Neglected effect: Gaussian spread of both levels, U fixed
sigma = 0.08
offset = np.linspace(-8, 8, 1601) * sigma
gauss = np.exp(-0.5 * (offset / sigma)**2)
gauss /= gauss.sum()


def spread_populations(mu):
    return formula_populations(mu, T_room, E1 + offset, U) @ gauss


spread_low = brentq(lambda m: np.subtract(*spread_populations(m)[:2]),
                    E1 - 0.12, E1 + 0.12, xtol=1e-14)
assert abs(spread_low - result[T_room][0]) < 1e-6


def width_10_90(positive_fraction):
    edge = [brentq(lambda m: positive_fraction(m) - q, E1 - 0.25, E1 + 0.22)
            for q in (0.9, 0.1)]
    return edge[1] - edge[0]


width_sharp = width_10_90(lambda m: populations(m, T_room, E1, U)[0])
width_spread = width_10_90(lambda m: spread_populations(m)[0])
assert width_spread > width_sharp

# Charge error of the half-and-half rule at mu = E1
density, oxide_nm = 1e12, 5.0
eps_si, eps_ox = 11.7, 3.9
C_ox = eps_ox * const.epsilon_0 / (oxide_nm * 1e-9)
error_sharp = density * (0.5 - at_E1[0])
plus_spread = spread_populations(E1)[0]
error_spread = density * (0.5 - plus_spread)
volt_sharp, volt_spread = (const.e * n * 1e4 / C_ox
                           for n in (error_sharp, error_spread))

# Neglected effect: softer vibrations in D0, by explicit sum over phonon levels
quantum, softening, modes = 0.040, 0.10, 3
levels = np.arange(400)


def thermal_sum(energy):  # zero-point energy belongs to the electronic level
    return np.exp(-levels * energy / kT).sum()**modes


soft = quantum * (1 - softening)
vib_root = brentq(lambda m: 2 * np.exp((m - E1) / kT) * thermal_sum(soft)
                  - thermal_sum(quantum), E1 - 0.2, E1 + 0.2, xtol=1e-14)
vib_shift = vib_root - result[T_room][0]
vib_formula = -kT * modes * np.log(np.expm1(-quantum / kT)
                                   / np.expm1(-soft / kT))
assert abs(vib_shift - vib_formula) < 1e-9


# Neglected effects: charged neighbour, gap change, magnet, lifetime
def neighbour(n_cm2):
    r = 1 / np.sqrt(n_cm2 * 1e4)
    eps = 0.5 * (eps_si + eps_ox)
    return r, const.e / (4 * np.pi * const.epsilon_0 * eps * r)


r_dense, v_dense = neighbour(density)
density_passivated = 1e10
r_dilute, v_dilute = neighbour(density_passivated)
gap_slope = -0.25e-3
gap_change = gap_slope * (T_use - T_room)
field = 0.35
zeeman = 2 * const.physical_constants['Bohr magneton in eV/T'][0] * field
zeeman_shift = kT * np.log(np.cosh(zeeman / (2 * kT)))
cross_section, velocity, band_density = 1e-15, 1e7, 2e19
emission_time = np.exp(E1 / kT) / (cross_section * velocity * band_density)
broadening = const.hbar / const.e / emission_time

print(f"Input levels E1, E1+U: {E1:.2f}, {E2:.2f} eV; U = {U:.2f} eV")
print(f"Input gap: {gap:.2f} eV; upper level below Ec: {gap - E2:.2f} eV")
for T in (T_room, T_use):
    low, high = result[T]
    print(f"T = {T:.0f} K: kT = {1e3 * K_B * T:.2f} meV")
    print(f"  crossing +/0: {low:.4f} eV; shift {1e3 * (low - E1):.2f} meV")
    print(f"  crossing 0/-: {high:.4f} eV; shift {1e3 * (high - E2):.2f} meV")
    print(f"  separation: {high - low:.4f} eV; "
          f"excess over U {1e3 * (high - low - U):.2f} meV")
print(f"Crossing +/-, 300 K: {middle:.4f} eV")
print("Fractions D+, D0, D- at mu = E1:",
      f"{at_E1[0]:.4f}, {at_E1[1]:.4f}, {at_E1[2]:.1e}")
print("Fractions D+, D0, D- at mu = E1+U:",
      f"{at_E2[0]:.1e}, {at_E2[1]:.4f}, {at_E2[2]:.4f}")
print(f"Rate-equation crossings: {kin_low:.4f}, {kin_high:.4f} eV")
print(f"Slope of +/0 crossing: {1e3 * slope_free:.4f} meV/K")
print(f"Entropy of D0: {entropy_free:.4f} k")
print(f"Spin splitting {big:.2f} eV: remaining shifts "
      f"{1e3 * rest_low:.1e}, {1e3 * rest_high:.1e} meV")
print(f"U = 0: separation {1e3 * free_sep:.2f} meV; "
      f"Fermi function at +/0 crossing {free_f:.4f}")
print(f"Critical negative U, 300 K: {1e3 * U_crit:.2f} meV")
print(f"Input bond density: {density:.1e} cm^-2; oxide {oxide_nm:.1f} nm")
print(f"Input permittivities Si, SiO2: {eps_si:.1f}, {eps_ox:.1f}")
print(f"Oxide capacitance: {C_ox * 1e2:.3f} uF/cm2")
print(f"Charge error at mu = E1, sharp level: {error_sharp:.2e} cm^-2")
print(f"  as oxide voltage: {1e3 * volt_sharp:.1f} mV")
print(f"Input level spread (standard deviation): {1e3 * sigma:.0f} meV")
print(f"Spread levels: crossing +/0 at {spread_low:.4f} eV")
print(f"10-90 % width, sharp and spread: {1e3 * width_sharp:.0f}, "
      f"{1e3 * width_spread:.0f} meV")
print(f"Spread levels: D+ fraction at mu = mean E1: {plus_spread:.4f}")
print(f"Charge error, spread levels: {error_spread:.2e} cm^-2")
print(f"  as oxide voltage: {1e3 * volt_spread:.1f} mV")
print(f"Input vibrations: {modes} modes of {1e3 * quantum:.0f} meV, "
      f"{100 * softening:.0f} % softer in D0")
print(f"  extra shift of +/0 crossing: {1e3 * vib_shift:.2f} meV")
print(f"Charged neighbour, no gate, at {r_dense * 1e9:.0f} nm: {1e3 * v_dense:.1f} meV")
print(f"Passivated, {density_passivated:.0e} cm^-2, "
      f"{r_dilute * 1e9:.0f} nm: {1e3 * v_dilute:.1f} meV")
print(f"Input gap slope: {1e3 * gap_slope:.2f} meV/K")
print(f"Gap change at this slope, 300 to 400 K: {1e3 * gap_change:.0f} meV")
print(f"Magnet {field:.2f} T: spin splitting {1e3 * zeeman:.4f} meV; "
      f"extra shift {1e3 * zeeman_shift:.1e} meV")
print(f"Input capture: {cross_section:.0e} cm2, {velocity:.0e} cm/s, "
      f"{band_density:.0e} cm^-3")
print(f"Hole emission time: {emission_time:.1e} s; "
      f"broadening {1e3 * broadening:.1e} meV")
print("all good")
```

Output:

```
Input levels E1, E1+U: 0.30, 0.85 eV; U = 0.55 eV
Input gap: 1.12 eV; upper level below Ec: 0.27 eV
T = 300 K: kT = 25.85 meV
  crossing +/0: 0.2821 eV; shift -17.92 meV
  crossing 0/-: 0.8679 eV; shift 17.92 meV
  separation: 0.5858 eV; excess over U 35.84 meV
T = 400 K: kT = 34.47 meV
  crossing +/0: 0.2761 eV; shift -23.89 meV
  crossing 0/-: 0.8739 eV; shift 23.89 meV
  separation: 0.5978 eV; excess over U 47.78 meV
Crossing +/-, 300 K: 0.5750 eV
Fractions D+, D0, D- at mu = E1: 0.3333, 0.6667, 1.9e-10
Fractions D+, D0, D- at mu = E1+U: 1.9e-10, 0.6667, 0.3333
Rate-equation crossings: 0.2821, 0.8679 eV
Slope of +/0 crossing: -0.0597 meV/K
Entropy of D0: 0.6931 k
Spin splitting 0.40 eV: remaining shifts -4.9e-06, 4.9e-06 meV
U = 0: separation 35.84 meV; Fermi function at +/0 crossing 0.3333
Critical negative U, 300 K: -35.84 meV
Input bond density: 1.0e+12 cm^-2; oxide 5.0 nm
Input permittivities Si, SiO2: 11.7, 3.9
Oxide capacitance: 0.691 uF/cm2
Charge error at mu = E1, sharp level: 1.67e+11 cm^-2
  as oxide voltage: 38.7 mV
Input level spread (standard deviation): 80 meV
Spread levels: crossing +/0 at 0.2821 eV
10-90 % width, sharp and spread: 114, 237 meV
Spread levels: D+ fraction at mu = mean E1: 0.4228
Charge error, spread levels: 7.72e+10 cm^-2
  as oxide voltage: 17.9 mV
Input vibrations: 3 modes of 40 meV, 10 % softer in D0
  extra shift of +/0 crossing: -3.59 meV
Charged neighbour, no gate, at 10 nm: 18.5 meV
Passivated, 1e+10 cm^-2, 100 nm: 1.8 meV
Input gap slope: -0.25 meV/K
Gap change at this slope, 300 to 400 K: -25 meV
Magnet 0.35 T: spin splitting 0.0405 meV; extra shift 7.9e-06 meV
Input capture: 1e-15 cm2, 1e+07 cm/s, 2e+19 cm^-3
Hole emission time: 5.5e-07 s; broadening 1.2e-06 meV
all good
```
